# Why strong spin-orbit scattering turns weak localisation into antilocalisation: a program that tests the result

```python
"""Weak antilocalisation from singlet and triplet Cooperons.

Result under test (film two-dimensional for phase coherence):
  dsigma = -(G0/2) [ sum_b ln(tau_b/tau) - ln(tau_phi/tau) ],  G0 = e^2/(2 pi^2 hbar)
  1/tau_b = 1/tau_phi + gap_b,   gap_b = 2 * (sum of spin-orbit rates 1/tau_a, a != b)
so the slope in ln(tau_phi), relative to no spin-orbit scattering, goes from 1 to -1/2
once gap_b * tau_phi is large for all three triplets.
tau: elastic time, tau_phi: dephasing time, tau_so: total spin-orbit scattering time,
D: diffusion constant, F(x) = digamma(1/2 + 1/x) + ln x: magnetoconductance function.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import digamma

rng = np.random.default_rng(7)
one = np.eye(2, dtype=complex)
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], dtype=complex)
sy = pauli[1]
pair = np.array([np.kron(s, s) for s in pauli])
swap = 0.5 * (np.eye(4) + pair.sum(axis=0))
singlet = np.array([0, 1, -1, 0]) / np.sqrt(2)

# --- Pair vertex from a concrete potential u(q) [1 + i lam (k' x k).sigma] ---
lam = 0.4
directions = np.vstack([np.eye(3), -np.eye(3)])  # exact for quadratic averages


def amplitude(k_out, k_in):
    phase = np.exp(1j * np.dot([0.7, -1.1, 0.4], k_out - k_in))  # u(-q) = u(q)*
    return phase * (one + 1j * lam * np.einsum('a,aij->ij', np.cross(k_out, k_in), pauli))


vertex = np.zeros((4, 4), dtype=complex)
total_rate = 0.0
for k_out in directions:
    for k_in in directions:
        v = amplitude(k_out, k_in)
        assert np.allclose(amplitude(-k_in, -k_out), sy @ v.T @ sy)
        vertex += np.kron(v, amplitude(-k_out, -k_in)) / 36
        total_rate += np.trace(v.conj().T @ v).real / 72
so_rate = total_rate - 1.0
assert np.allclose(vertex @ singlet, total_rate * singlet)
levels = np.sort(np.linalg.eigvals(vertex).real)
assert np.allclose(levels[:3], total_rate - 4 * so_rate / 3)

# --- Bubble and current-vertex integrals (hbar = tau = 1) ---
phi = (np.arange(600) + 0.5) * np.pi / 600 - np.pi / 2
xi = 0.5 * np.tan(phi)
weight = 0.5 / np.cos(phi) ** 2 * np.pi / 600
theta = np.arange(240) * 2 * np.pi / 240
ql = 0.7
g_ret = 1 / (-xi[:, None] - ql * np.cos(theta)[None, :] + 0.5j)
g_adv = 1 / (-xi - 0.5j)
bubble = np.sum(weight[:, None] * g_ret * g_adv[:, None]) / 240
assert abs(bubble - 2 * np.pi / np.sqrt(1 + ql ** 2)) < 1e-6
assert abs(np.sum(weight / (xi ** 2 + 0.25) ** 2) - 4 * np.pi) < 1e-6


# --- Slope in ln(tau_phi) from the full 4x4 ladder, beyond the diffusion limit ---
def ladder_log(rates, tphi):
    """Half the exchange trace of the ladder, integrated over q up to 1/l; tau = 1."""
    w = (1 - sum(rates)) * np.eye(4) - np.einsum('a,aij->ij', np.array(rates), pair)
    s = np.linspace(np.log(1e-5), 0.0, 3001)
    x = np.exp(s)
    p = 1 / np.sqrt((1 + 1 / tphi) ** 2 + x ** 2)
    c = np.linalg.inv(np.eye(4)[None] - p[:, None, None] * w[None]) @ w
    f = x ** 2 * 0.5 * np.einsum('nij,ji->n', c, swap).real
    return np.sum(0.5 * (f[1:] + f[:-1])) * (s[1] - s[0])


def slope_formula(rates, tphi):
    gaps = [2 * (sum(rates) - r) for r in rates]
    return 0.5 * (sum(1 / (1 + g * tphi) for g in gaps) - 1)


ladder_slopes = []
for rates in ([0, 0, 0], [0.005] * 3, [0, 0, 0.015]):
    t0, step = 1e4, 0.05
    slope = (ladder_log(rates, t0 * np.exp(step)) - ladder_log(rates, t0 * np.exp(-step))) / (2 * step)
    assert abs(slope - slope_formula(rates, t0)) < 5e-3
    ladder_slopes.append(slope)


# --- Interference of random spin paths with their explicit time reverses ---
def path_interference(widths, steps, paths=60000):
    forward = np.broadcast_to(one, (paths, 2, 2)).copy()
    backward = forward.copy()
    shares = np.zeros(3)
    for _ in range(steps):
        vec = rng.normal(size=(paths, 3)) * np.array(widths)
        norm = np.sqrt(1 + np.sum(vec ** 2, axis=1))
        shares += np.mean((vec / norm[:, None]) ** 2, axis=0) / steps
        event = (one + 1j * np.einsum('na,aij->nij', vec, pauli)) / norm[:, None, None]
        forward = event @ forward
        backward = backward @ (sy @ event.transpose(0, 2, 1) @ sy)
    value = 0.5 * np.mean(np.sum(backward.conj() * forward, axis=(1, 2))).real
    predicted = 0.5 * (sum((1 - 2 * (shares.sum() - s)) ** steps for s in shares) - 1)
    return value, predicted


path_results = [path_interference(w, n) for w, n in
                (((0.1, 0.15, 0.2), 12), ((0.25, 0.25, 0.25), 60), ((0, 0, 0.3), 60))]
for value, predicted in path_results:
    assert abs(value - predicted) < 0.015  # sampling error about 0.003
assert abs(path_results[1][0] + 0.5) < 0.015
assert abs(path_results[2][0]) < 0.015


# --- Backscattering of random time-reversal-symmetric scattering matrices ---
def haar(dim, count):
    z = rng.normal(size=(count, dim, dim)) + 1j * rng.normal(size=(count, dim, dim))
    q, r = np.linalg.qr(z)
    d = np.einsum('nii->ni', r)
    return q * (d / np.abs(d))[:, None, :]


channels, samples = 4, 20000
u = haar(channels, samples)
prob_plain = np.mean(np.abs(u @ u.transpose(0, 2, 1)) ** 2, axis=0)
u = haar(2 * channels, samples)
flip = np.kron(np.eye(channels), sy)
s_spin = (u @ flip @ u.transpose(0, 2, 1) @ flip).reshape(samples, channels, 2, channels, 2)
prob_spin = 0.5 * np.mean(np.sum(np.abs(s_spin) ** 2, axis=(2, 4)), axis=0)


def back_excess(prob):
    diagonal = np.trace(prob) / channels
    other = (prob.sum() - np.trace(prob)) / (channels * (channels - 1))
    return diagonal / other - 1


excess_plain, excess_spin = back_excess(prob_plain), back_excess(prob_spin)
assert abs(excess_plain - 1) < 0.05 and abs(excess_spin + 0.5) < 0.03


# --- Perpendicular field: pair Landau levels and the digamma function ---
grid = np.linspace(-6, 6, 501)
h = grid[1] - grid[0]
oscillator = (np.diag(2 / h ** 2 + (2 * grid) ** 2)
              - np.diag(np.ones(500) / h ** 2, 1) - np.diag(np.ones(500) / h ** 2, -1))
assert np.allclose(np.linalg.eigvalsh(oscillator)[:3], [2, 6, 10], atol=0.01)


def field_function(x):
    return digamma(0.5 + 1 / x) + np.log(x)


n_levels = 10 ** 6
for y in (0.3, 2.0):
    level_sum = np.sum(1 / (np.arange(n_levels) + 0.5 + y))
    assert abs(np.log(n_levels / y) - level_sum - field_function(1 / y)) < 1e-5

# --- Zeeman mixing gives the singlet a gap omega^2/gap; Rashba gaps the triplets ---
om = 0.05
zeeman = 0.5 * om * (np.kron(pauli[2], one) - np.kron(one, pauli[2]))
mass_matrix = np.eye(4) - np.outer(singlet, singlet) + 1j * zeeman
assert abs(np.min(np.linalg.eigvals(mass_matrix).real) / om ** 2 - 1) < 0.01
spin = [0.5 * (np.kron(s, one) + np.kron(one, s)) for s in pauli]
rashba = sum(np.linalg.inv(np.eye(4) + 1j * om * (np.sin(t) * spin[0] - np.cos(t) * spin[1]))
             for t in theta) / len(theta)
rashba_gaps = np.sort(np.linalg.eigvals(np.eye(4) - rashba).real) / om ** 2
assert np.allclose(rashba_gaps, [0, 0.5, 0.5, 1], atol=0.01)

# --- Worked example: 10 nm silicon film heavily doped with bismuth (rough values, tau_so assumed) ---
e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
density, mobility, thickness = 5e25, 1e-2, 10e-9
mass_cond, mass_dos, valleys = 0.26, 0.32, 6
tau_so = 1e-12
tphi_1K, tphi_4K = 100e-12, 25e-12
field = 10e-3
G0 = e ** 2 / (2 * np.pi ** 2 * hbar)
tau = mobility * mass_cond * m0 / e
kF = (3 * np.pi ** 2 * density / valleys) ** (1 / 3)
EF = (hbar * kF) ** 2 / (2 * mass_dos * m0)
D = 2 * EF * mobility / (3 * e)
mfp = np.sqrt(3 * D * tau)
sheet = e * density * mobility * thickness
gap = 4 / (3 * tau_so)


def correction(tphi, gap_t, transverse=0.0):
    log_t = np.log(1 / (tau * (1 / tphi + gap_t + transverse)))
    log_s = np.log(1 / (tau * (1 / tphi + transverse)))
    return -0.5 * G0 * (3 * log_t - log_s)


def momentum_integral(tphi, gap_t):
    def integrand(s):
        q2 = np.exp(2 * s)
        return q2 * D / (2 * np.pi) * (3 / (D * q2 + 1 / tphi + gap_t) - 1 / (D * q2 + 1 / tphi))
    top = np.log(1 / np.sqrt(D * tau))
    return -e ** 2 / (np.pi * hbar) * quad(integrand, np.log(1e3), top, limit=200)[0]


wl = [correction(t, 0.0) for t in (tphi_4K, tphi_1K)]
wal = [correction(t, gap) for t in (tphi_4K, tphi_1K)]
d_wl, d_wal = wl[1] - wl[0], wal[1] - wal[0]
for g, change in ((0.0, d_wl), (gap, d_wal)):
    numeric = momentum_integral(tphi_1K, g) - momentum_integral(tphi_4K, g)
    assert abs(numeric - change) < 2e-3 * G0
slopes = [0.5 * (3 / (1 + gap * t) - 1) for t in (tphi_4K, tphi_1K)]
t_cross = np.exp(brentq(lambda s: correction(np.exp(s), gap) / G0, np.log(1e-11), np.log(1e-6)))
B_phi = hbar / (4 * e * D * tphi_1K)
B_trip = B_phi + hbar * gap / (4 * e * D)
mc_wl = G0 * field_function(field / B_phi)
mc_wal = 0.5 * G0 * (3 * field_function(field / B_trip) - field_function(field / B_phi))

# Sizes of neglected effects
mode_rates = [D * (n * np.pi / thickness) ** 2 for n in range(1, 20)]
mode_rates = [r for r in mode_rates if r * tau < 1]
mode_shift = sum(correction(tphi_1K, gap, r) for r in mode_rates)
mode_change = mode_shift - sum(correction(tphi_4K, gap, r) for r in mode_rates)
interaction = -G0 * np.log(4.0)
alpha = 5e-15 * e
rashba_rate = (2 * alpha * kF / hbar) ** 2 * tau
zeeman_freq = 2 * const.physical_constants['Bohr magneton'][0] * field / hbar
tau_valley = 0.1e-12
confinement = (hbar * np.pi / thickness) ** 2 / (2 * 0.19 * m0)

uS = 1e6
print(f"Ladder slope, no spin-orbit: {ladder_slopes[0]:.3f}")
print(f"Ladder slope, isotropic spin-orbit: {ladder_slopes[1]:.3f}")
print(f"Ladder slope, sigma_z only: {ladder_slopes[2]:.3f}")
print(f"Path interference, short paths: {path_results[0][0]:.3f} (formula {path_results[0][1]:.3f})")
print(f"Path interference, long isotropic: {path_results[1][0]:.3f}")
print(f"Path interference, long sigma_z only: {path_results[2][0]:.3f}")
print(f"Random-matrix backscatter excess, no spin: {excess_plain:.3f}")
print(f"Random-matrix backscatter excess, spin-orbit: {excess_spin:.3f}")
print(f"Input density: {density * 1e-6:.1e} cm^-3")
print(f"Input mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"Input thickness: {thickness * 1e9:.0f} nm")
print(f"Input masses (conductivity, DOS): {mass_cond}, {mass_dos} m0; valleys {valleys}")
print(f"Input tau_so: {tau_so * 1e12:.1f} ps")
print(f"Input tau_phi at 4 K, 1 K: {tphi_4K * 1e12:.0f}, {tphi_1K * 1e12:.0f} ps")
print(f"G0: {G0 * uS:.3f} uS")
print(f"Elastic time tau: {tau * 1e12:.4f} ps")
print(f"Fermi wavenumber: {kF * 1e-9:.3f} nm^-1")
print(f"Fermi energy: {EF / e * 1e3:.1f} meV")
print(f"Diffusion constant: {D * 1e4:.2f} cm2/s")
print(f"Mean free path: {mfp * 1e9:.2f} nm; kF*l = {kF * mfp:.2f}")
print(f"Sheet conductance: {sheet * uS:.0f} uS")
print(f"Triplet gap: {gap * 1e-12:.3f} ps^-1; gap*tau = {gap * tau:.4f}")
print(f"Dephasing length at 1 K: {np.sqrt(D * tphi_1K) * 1e9:.0f} nm")
print(f"Relative slope at 4 K, 1 K: {slopes[0]:.3f}, {slopes[1]:.3f}")
print(f"Single-valley-mode correction without spin-orbit, 4 K, 1 K: {wl[0] * uS:.2f}, {wl[1] * uS:.2f} uS")
print(f"Single-valley-mode correction with spin-orbit, 4 K, 1 K: {wal[0] * uS:.2f}, {wal[1] * uS:.2f} uS")
print(f"Change on cooling without spin-orbit: {d_wl * uS:.2f} uS")
print(f"Change on cooling with spin-orbit: {d_wal * uS:.2f} uS")
print(f"Ratio of the changes: {d_wal / d_wl:.3f}")
print(f"Ratio of the single-valley-mode corrections at 1 K: {wal[1] / wl[1]:.3f}")
print(f"tau_phi where the correction changes sign, gapped valley modes left out: {t_cross * 1e12:.0f} ps")
print(f"B_phi at 1 K: {B_phi * 1e3:.2f} mT; B_T: {B_trip * 1e3:.0f} mT")
print(f"Magnetoconductance at {field * 1e3:.0f} mT, 1 K, no spin-orbit: {mc_wl * uS:.3f} uS")
print(f"Magnetoconductance, same, with spin-orbit: {mc_wal * uS:.3f} uS")
print(f"Ratio of magnetoconductances: {mc_wal / mc_wl:.3f}")
print(f"Neglected: interaction change on cooling: {interaction * uS:.2f} uS")
print(f"Net change on cooling with interaction: {(d_wal + interaction) * uS:.2f} uS")
print(f"Neglected: transverse modes below cutoff: {len(mode_rates)}")
print(f"  shift of correction at 1 K, rough diffusion-limit estimate: {mode_shift * uS:.2f} uS")
print(f"  shift of change on cooling: {mode_change * uS:.4f} uS")
print(f"Neglected: Rashba input alpha: {alpha / e:.0e} eV m")
print(f"  Rashba rate / triplet gap: {rashba_rate / gap:.1e}")
print(f"Neglected: Zeeman singlet gap * tau_phi: {zeeman_freq ** 2 / gap * tphi_1K:.1e}")
print(f"  Zeeman energy / kT at 1 K: {hbar * zeeman_freq / kB:.4f}")
print(f"Neglected: valley input time: {tau_valley * 1e12:.1f} ps")
print(f"  slope weight of a gapped valley mode: {1 / (1 + tphi_1K / tau_valley):.1e}")
print(f"Level broadening hbar/tau: {hbar / tau / e * 1e3:.1f} meV")
print(f"Confinement energy (0.19 m0): {confinement / e * 1e3:.1f} meV")
print(f"Thermal smearing kT/EF at 4 K: {4 * kB / EF:.4f}")
print(f"G0 / sheet conductance: {G0 / sheet:.4f}; 1/(kF*l): {1 / (kF * mfp):.2f}")
print("all good")
```

It prints:

```
Ladder slope, no spin-orbit: 1.000
Ladder slope, isotropic spin-orbit: -0.493
Ladder slope, sigma_z only: 0.003
Path interference, short paths: 0.031 (formula 0.030)
Path interference, long isotropic: -0.500
Path interference, long sigma_z only: -0.001
Random-matrix backscatter excess, no spin: 1.017
Random-matrix backscatter excess, spin-orbit: -0.503
Input density: 5.0e+19 cm^-3
Input mobility: 100 cm2/Vs
Input thickness: 10 nm
Input masses (conductivity, DOS): 0.26, 0.32 m0; valleys 6
Input tau_so: 1.0 ps
Input tau_phi at 4 K, 1 K: 25, 100 ps
G0: 12.331 uS
Elastic time tau: 0.0148 ps
Fermi wavenumber: 0.627 nm^-1
Fermi energy: 46.8 meV
Diffusion constant: 3.12 cm2/s
Mean free path: 3.72 nm; kF*l = 2.33
Sheet conductance: 801 uS
Triplet gap: 1.333 ps^-1; gap*tau = 0.0197
Dephasing length at 1 K: 177 nm
Relative slope at 4 K, 1 K: -0.456, -0.489
Single-valley-mode correction without spin-orbit, 4 K, 1 K: -91.66, -108.76 uS
Single-valley-mode correction with spin-orbit, 4 K, 1 K: -26.25, -18.11 uS
Change on cooling without spin-orbit: -17.10 uS
Change on cooling with spin-orbit: 8.14 uS
Ratio of the changes: -0.476
Ratio of the single-valley-mode corrections at 1 K: 0.167
tau_phi where the correction changes sign, gapped valley modes left out: 1928 ps
B_phi at 1 K: 5.27 mT; B_T: 708 mT
Magnetoconductance at 10 mT, 1 K, no spin-orbit: 1.318 uS
Magnetoconductance, same, with spin-orbit: -0.659 uS
Ratio of magnetoconductances: -0.500
Neglected: interaction change on cooling: -17.10 uS
Net change on cooling with interaction: -8.96 uS
Neglected: transverse modes below cutoff: 1
  shift of correction at 1 K, rough diffusion-limit estimate: -8.91 uS
  shift of change on cooling: -0.0112 uS
Neglected: Rashba input alpha: 5e-15 eV m
  Rashba rate / triplet gap: 1.0e-06
Neglected: Zeeman singlet gap * tau_phi: 2.3e-04
  Zeeman energy / kT at 1 K: 0.0134
Neglected: valley input time: 0.1 ps
  slope weight of a gapped valley mode: 1.0e-03
Level broadening hbar/tau: 44.5 meV
Confinement energy (0.19 m0): 19.8 meV
Thermal smearing kT/EF at 4 K: 0.0074
G0 / sheet conductance: 0.0154; 1/(kF*l): 0.43
all good
```
